# Upper bound for nonlocal spin-orbit terms in fixed-phase diffusion Monte Carlo

## Premises and conventions

Atomic units are used in the general derivation. The pseudo-Hamiltonian of $N$ valence electrons is

$$H=-\tfrac12\sum_i\nabla_i^2+V(\mathbf R)+W,\qquad W=\sum_a W_a .$$

Here $V$ is real, local and spin-independent. The index $a=(i,\alpha)$ labels an electron $i$ and an ion $\alpha$, with one ion for the Bi atom and two for Bi$_2$. $E_0$ is the lowest energy of $H$ for antisymmetric functions.

**Spin coordinate.** Each electron has an angle $s\in[0,2\pi)$, with the measure $ds/2\pi$ and the orthonormal spin functions

$$\chi_\uparrow(s)=e^{is},\qquad \chi_\downarrow(s)=e^{-is}.$$

A configuration is $X=(\mathbf r_1,s_1,\dots,\mathbf r_N,s_N)$.

**Nonlocal terms.** With spin-angular functions $\mathcal Y_{ljm}(\Omega,s)$ and finitely many bounded real radial functions $v_{lj}$,

$$W_a(X,X')=\sum_{ljm}v_{lj}(r_{i\alpha})\,\mathcal Y_{ljm}(\Omega,s)\,\mathcal Y^*_{ljm}(\Omega',s').$$

$X'$ differs from $X$ in the direction and spin angle of electron $i$ about ion $\alpha$. The corresponding measure is $d_aX'=d\Omega'\,ds'/2\pi$. Since the radius is shared, $dX\,d_aX'$ is symmetric under exchange of $X$ and $X'$. The kernel is Hermitian: $W_a(X',X)=W_a(X,X')^*$.

**Spin motion.** To move the angles, add, with $\varepsilon_s>0$,

$$T_s=-\varepsilon_s\sum_i\left(\partial_{s_i}^2+1\right),\qquad H_s=H+T_s .$$

$T_s$ annihilates every product of the functions $e^{\pm is_i}$, so $H_s=H$ on physical spin states.

**Trial function.** $\Psi_T=\rho_Te^{i\phi}$ is antisymmetric and physical in spin, with $\rho_T>0$ except on a set of measure zero. The amplitudes $\rho$ are real, symmetric under electron permutations and unchanged by each shift $s_i\to s_i+\pi$. It is assumed that all integrals below converge, that boundary terms vanish, and that the operators are bounded below with normalisable lowest states.

## Step 1: the continuous spin space keeps the lower limit $E_0$

The function $\rho e^{i\phi}$ need not be a combination of $e^{\pm is_i}$ alone, so the variational principle for $H_s$ needs a proof.

Under $s_i\to s_i+\pi$ the function $\Psi_T$ changes sign, and therefore so does $\Psi=\rho e^{i\phi}$. Hence $\Psi$ contains odd harmonics $e^{ins_i}$ only. On such a harmonic, $T_s$ has the eigenvalue $\varepsilon_s(n^2-1)$, which is zero for $n=\pm1$ and at least $8\varepsilon_s$ for the others.

Let $P$ project onto $n_i=\pm1$ for all electrons. $W_a$ preserves these two harmonics of its electron and gives zero on the others, so $H$ and $T_s$ commute with $P$. Let $E_B$ be a lower bound of $H$ on all antisymmetric functions with odd harmonics. With $Q=1-P$,

$$\langle\Psi|H_s|\Psi\rangle\ge E_0\|P\Psi\|^2+(E_B+8\varepsilon_s)\|Q\Psi\|^2 .$$

Therefore

$$8\varepsilon_s\ge E_0-E_B\quad\Longrightarrow\quad \langle\Psi|H_s|\Psi\rangle\ge E_0\langle\Psi|\Psi\rangle. \tag{1}$$

This condition on $\varepsilon_s$ is a premise from here on.

## Step 2: the amplitude equation

Insert $\Psi=\rho e^{i\phi}$. The product rule gives, for each electron,

$$\operatorname{Re}\left[e^{-i\phi}\left(-\tfrac12\nabla^2\right)\rho e^{i\phi}\right]=-\tfrac12\nabla^2\rho+\tfrac12|\nabla\phi|^2\rho,$$

$$\operatorname{Re}\left[-\varepsilon_se^{-i\phi}(\partial_s^2+1)\rho e^{i\phi}\right]=-\varepsilon_s\partial_s^2\rho+\varepsilon_s\left[(\partial_s\phi)^2-1\right]\rho .$$

Collect the derivatives of $\rho$ and the local terms in

$$K=-\sum_i\left(\tfrac12\nabla_i^2+\varepsilon_s\partial_{s_i}^2\right),$$

$$U=V+\sum_i\left\{\tfrac12|\nabla_i\phi|^2+\varepsilon_s\left[(\partial_{s_i}\phi)^2-1\right]\right\}.$$

For the nonlocal part define

$$w_a(X,X')=\operatorname{Re}\left[e^{-i\phi(X)}W_a(X,X')e^{i\phi(X')}\right]
=\frac{\operatorname{Re}\left[\Psi_T^*(X)W_a(X,X')\Psi_T(X')\right]}{\rho_T(X)\rho_T(X')}. \tag{2}$$

Exchanging $X$ and $X'$ conjugates the bracket. Its real part is thus symmetric and its imaginary part antisymmetric. The latter cancels in the double integral with $\rho(X)\rho(X')$. The expectation value of the Hermitian operator $H_s$ is real, so

$$\langle\Psi|H_s|\Psi\rangle=\langle\rho|H_{\rm fp}|\rho\rangle,\qquad H_{\rm fp}=K+U+\sum_a\hat w_a, \tag{3}$$

where $(\hat w_a\rho)(X)=\int w_a(X,X')\rho(X')\,d_aX'$. Stationarity at fixed norm gives the amplitude equation $H_{\rm fp}\rho=E\rho$. Let $E_{\rm fp}$ be its lowest energy. Equations (1) and (3) give $E_{\rm fp}\ge E_0$.

## Step 3: localise the positive part, sample the negative part

Split each kernel into $w_a^+=\max(w_a,0)$ and $w_a^-=\min(w_a,0)$. By (2), the sign is that of $\operatorname{Re}[\Psi_T^*(X)W_a(X,X')\Psi_T(X')]$. Define

$$V^+(X)=\sum_a\int w_a^+(X,X')\frac{\rho_T(X')}{\rho_T(X)}\,d_aX',$$

$$H_{\rm eff}=K+U+V^++\sum_a\hat w_a^- . \tag{4}$$

**Sampling.** The kernel of $e^{-\tau K}$ is a product of positive heat kernels. The factor $e^{-\tau(U+V^+)}$ is a positive multiplier. Every term of the power series of $e^{-\tau\hat w_a^-}$ is nonnegative, because $-w_a^-\ge0$. By the Trotter product formula, under its usual condition on the sum of operators, $e^{-\tau H_{\rm eff}}$ keeps a nonnegative amplitude nonnegative. With importance sampling, the first-order weight of a nonlocal move $X'\to X$ is

$$-\tau\,w_a^-(X,X')\frac{\rho_T(X)}{\rho_T(X')}\ge0 .$$

Permutations and shifts by $\pi$ change $\Psi_T$ at most by a sign and commute with $H_s$. They leave $\rho_T$ unchanged and commute with $H_{\rm eff}$. Projection from $\rho_T$ therefore stays in the stated class of amplitudes.

**The bound.** Write $f=\rho/\rho_T$, and let a prime denote evaluation at $X'$. Subtracting (3) from the expectation value of (4) leaves

$$\begin{aligned}
\langle\rho|H_{\rm eff}-H_{\rm fp}|\rho\rangle
&=\sum_a\iint w_a^+\left[\frac{\rho_T'}{\rho_T}\rho^2-\rho\rho'\right]dX\,d_aX'\\
&=\sum_a\iint w_a^+\rho_T\rho_T'\left(f^2-ff'\right)dX\,d_aX'\\
&=\tfrac12\sum_a\iint w_a^+\rho_T\rho_T'(f-f')^2\,dX\,d_aX'\ge0 .
\end{aligned}\tag{5}$$

The last line is the average of the second line and its copy with $X$ and $X'$ exchanged. Minimising over normalised $\rho$ gives

$$\boxed{E_{\rm eff}\ge E_{\rm fp}\ge E_0}. \tag{6}$$

**Energy estimator.** From (4), $V^+\rho_T=\sum_a\hat w_a^+\rho_T$, so $H_{\rm eff}\rho_T=H_{\rm fp}\rho_T$. If $\rho_0$ is the lowest state of $H_{\rm eff}$, Hermiticity gives

$$E_{\rm eff}=\frac{\int\rho_T\rho_0\operatorname{Re}[(H\Psi_T)/\Psi_T]\,dX}{\int\rho_T\rho_0\,dX}.$$

## Step 4: full localisation

Replace the whole nonlocal operator by

$$V_{\rm loc}(X)=\operatorname{Re}\frac{(W\Psi_T)(X)}{\Psi_T(X)}=\sum_a\int w_a(X,X')\frac{\rho_T(X')}{\rho_T(X)}\,d_aX',$$

and set $H_{\rm loc}=K+U+V_{\rm loc}$, with lowest energy $E_{\rm loc}$. The algebra of (5), with $w_a$ in place of $w_a^+$, yields

$$\langle\rho|H_{\rm loc}-H_{\rm fp}|\rho\rangle=D[\rho]=\tfrac12\sum_a\iint w_a\rho_T\rho_T'(f-f')^2\,dX\,d_aX'. \tag{7}$$

Let $\rho_{\rm fp}$ and $\rho_{\rm loc}$ be the normalised lowest states. Using each as a trial amplitude for the other operator gives

$$D[\rho_{\rm loc}]\le E_{\rm loc}-E_{\rm fp}\le D[\rho_{\rm fp}]. \tag{8}$$

If $\rho_{\rm fp}/\rho_T$ and $\rho_{\rm loc}/\rho_T$ differ from constants by terms of order $\delta$, both limits are of order $\delta^2$. The localisation error relative to $E_{\rm fp}$ is then second order. Its sign is not fixed, because $w_a$ can have either sign. The following model shows that $E_{\rm loc}$ can lie below $E_0$.

## Numerical illustration: a model Bi 6p electron

Consider one electron in a frozen p orbital of a Bi-like pseudo-atom. The orbital has angular-momentum projection $-1$ along $\mathbf n=(\sin\beta,0,\cos\beta)$, and its spin-independent energy is set to zero. The spin-orbit operator $\zeta\,\mathbf l\cdot\mathbf s$, with angular momenta in units of $\hbar$, is projected onto this orbital. It becomes

$$W=-g\,(\cos\beta\,\sigma_z+\sin\beta\,\sigma_x),\qquad g=\zeta/2 .$$

The assumed parameters are $\zeta=$ 1.2 eV, $\beta=$ 0.7 rad and $\varepsilon_s=$ 0.07 eV. The results are those of this model.

The matrix in $W$ has eigenvalues $\pm g$, so $E_0=-g$. On the other odd harmonics $W$ is zero. Hence $E_B=E_0$, and the condition in (1) holds.

Take $\Psi_T=e^{is}$, so that $\rho_T=1$, $\phi=s$ and $U=0$. Inserting the spin functions into (2) gives

$$w(s,s')=-g\left\{\cos\beta\,[1-\cos2(s-s')]+\sin\beta\,(\cos2s+\cos2s')\right\}.$$

Its average over $s'$ is $V_{\rm loc}=-g(\cos\beta+\sin\beta\cos2s)$.

Use the orthonormal amplitudes $f_0=1$, $f_1=\sqrt2\cos2s$ and $f_2=\sqrt2\cos4s$, for which $K$ has the eigenvalues $4n^2\varepsilon_s$. In this basis,

$$H_{\rm fp}=\begin{pmatrix}-g\cos\beta&-g\sin\beta/\sqrt2&0\\-g\sin\beta/\sqrt2&4\varepsilon_s+\tfrac12g\cos\beta&0\\0&0&16\varepsilon_s\end{pmatrix},$$

$$H_{\rm loc}=-g\cos\beta\,\mathbf 1+\begin{pmatrix}0&-g\sin\beta/\sqrt2&0\\-g\sin\beta/\sqrt2&4\varepsilon_s&-\tfrac12g\sin\beta\\0&-\tfrac12g\sin\beta&16\varepsilon_s\end{pmatrix}.$$

The upper block of $H_{\rm fp}$ gives

$$E_{\rm fp}=2\varepsilon_s-\tfrac14g\cos\beta-\sqrt{\left(2\varepsilon_s+\tfrac34g\cos\beta\right)^2+\tfrac12g^2\sin^2\beta}.$$

By (5), the matrix of $H_{\rm eff}$ is that of $H_{\rm fp}$ plus

$$D^+_{mn}=\frac12\int_0^{2\pi}\!\frac{ds}{2\pi}\int_0^{2\pi}\!\frac{ds'}{2\pi}\;w^+(s,s')\,[f_m(s)-f_m(s')]\,[f_n(s)-f_n(s')].$$

The row and column with index 0 vanish. Numerical integration gives $D^+_{11}=$ 0.00758 eV, $D^+_{12}=$ −0.0187 eV and $D^+_{22}=$ 0.0496 eV. The lowest eigenvalues of the three matrices are compared with $E_0$ and with the trial energy $-g\cos\beta$:

| Quantity | Energy (eV) |
|---|---:|
| Full localisation, three amplitudes | −0.634 |
| Model ground state $E_0$ | −0.600 |
| Fixed phase, three amplitudes | −0.531 |
| Positive part localised, three amplitudes | −0.530 |
| Trial function | −0.459 |

The energy with the positive part localised lies above the fixed-phase energy, which lies above $E_0$, as (5) and (6) require. The full-localisation value lies below $E_0$ by 0.0341 eV. By the Rayleigh–Ritz principle, the lowest energy of $H_{\rm loc}$ in the complete amplitude space is no higher than this three-amplitude value. Full localisation therefore gives no upper bound to $E_0$ in this model, whereas sampling the negative part and localising the positive part does.